# Bulge-Test Relation for a Long Rectangular Membrane: a numerical check

```python
"""Bulge test of a long rectangular membrane.
Result under test: p = 2*s0*t*h/a^2 + (4/3)*M*t*h^3/a^4, M = E/(1-nu^2)
p pressure, h mid-line deflection, a half-width, b half-length, t thickness,
s0 residual tension, E Young modulus, nu Poisson ratio, u = h/a.
The arc relation behind it: p*a/t = s0*k + M*(asin(k)-k), k = 2u/(1+u^2).
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough typical values for a copper film on a silicon frame
E, nu, s0 = 125e9, 0.34, 100e6
t, a, b = 1e-6, 1.2e-3, 5e-3
p_max = 10e3
yield_stress = 250e6
alpha_cu, alpha_si = 16.5e-6, 2.6e-6
density = 8960.0
c11, c12, c44 = 170e9, 120e9, 75e9
M = E / (1 - nu**2)


def film_modulus(C11, C12, C44, axes):
    """Stiffness for strain along film x, no other in-plane strain,
    and no traction on the film faces; rows of axes are film x, y, z."""
    d = np.eye(3)
    C = (C12 * np.einsum('ij,kl->ijkl', d, d)
         + C44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d))
         + (C11 - C12 - 2 * C44)
         * np.einsum('in,jn,kn,ln->ijkl', axes, axes, axes, axes))
    pairs = [(0, 0), (1, 1), (0, 1), (2, 2), (1, 2), (0, 2)]
    V = np.array([[C[i, j, k, l] for k, l in pairs] for i, j in pairs])
    Q = V[:3, :3] - V[:3, 3:] @ np.linalg.solve(V[3:, 3:], V[3:, :3])
    return Q[0, 0]


lam = E * nu / ((1 + nu) * (1 - 2 * nu))
mu = E / (2 * (1 + nu))
M_condensed = film_modulus(lam + 2 * mu, lam, mu, np.eye(3))
assert abs(M_condensed / M - 1) < 1e-10
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes111 /= np.linalg.norm(axes111, axis=1)[:, None]
M100 = film_modulus(c11, c12, c44, np.eye(3))
M111 = film_modulus(c11, c12, c44, axes111)

# Series of the arc geometry against the derived coefficients
us, ss, ms = sp.symbols('u s m', positive=True)
ks = 2 * us / (1 + us**2)
series = sp.expand(sp.series(ss * ks + ms * (sp.asin(ks) - ks),
                             us, 0, 6).removeO())
derived = (2 * ss * us + (sp.Rational(4, 3) * ms - 2 * ss) * us**3
           + (2 * ss - sp.Rational(8, 5) * ms) * us**5)
assert sp.simplify(series - derived) == 0
strain_series = sp.series((1 + us**2) * sp.atan(us) / us - 1,
                          us, 0, 6).removeO()
assert sp.simplify(strain_series - 2 * us**2 / 3 + 2 * us**4 / 15) == 0


def arc_load(u, m):
    """Reduced pressure p*a/(s0*t) of the arc, with m = M/s0."""
    k = 2 * u / (1 + u * u)
    return k + m * (np.arcsin(k) - k)


def cubic_load(u, m):
    return 2 * u + 4 * m * u**3 / 3


def chain(q, m, n=60):
    """Force balance of n elastic segments under follower pressure.
    Lengths in a, forces per length in s0*t. Returns nodes and strains."""
    x = np.linspace(-1, 1, n + 1)
    rest = 2 / n

    def nodes(v):
        r = np.zeros((n + 1, 2), dtype=v.dtype)
        r[0, 0], r[-1, 0] = -1, 1
        r[1:-1] = v.reshape(n - 1, 2)
        return r

    def residual(v):
        d = np.diff(nodes(v), axis=0)
        length = np.sqrt(d[:, 0]**2 + d[:, 1]**2)
        tension = 1 + m * (length / rest - 1)
        pull = d * (tension / length)[:, None]
        push = q * np.column_stack((-d[:, 1], d[:, 0])) / 2
        return (pull[1:] - pull[:-1] + push[1:] + push[:-1]).ravel()

    start = brentq(lambda u: cubic_load(u, m) - q, 0, 2)
    v = np.column_stack((x, start * (1 - x**2)))[1:-1].ravel()
    for _ in range(100):
        f = residual(v)
        size = np.linalg.norm(f)
        if size < 1e-10:
            break
        J = np.empty((v.size, v.size))
        for j in range(v.size):
            w = v.astype(complex)
            w[j] += 1e-30j
            J[:, j] = residual(w).imag / 1e-30
        step = np.linalg.solve(J, -f)
        scale = 1.0
        while (np.linalg.norm(residual(v + scale * step)) >= size
               and scale > 1e-8):
            scale /= 2
        v = v + scale * step
    assert np.linalg.norm(residual(v)) < 1e-9
    r = nodes(v)
    return r, np.linalg.norm(np.diff(r, axis=0), axis=1) / rest - 1


# Copper case, soft case with visible residual correction, deep bulge
q_cu, m_cu = p_max * a / (s0 * t), M / s0
chain_results = []
for q, m in ((q_cu, m_cu), (0.205, 5.0), (1.62, 20.0)):
    r, strains = chain(q, m)
    u = r[len(r) // 2, 1]
    radius = (1 + u * u) / (2 * u)
    distance = np.hypot(r[:, 0], r[:, 1] - (u - radius))
    assert np.max(np.abs(distance - radius)) / u < 1e-3
    assert np.ptp(strains) < 1e-5 * np.mean(strains)
    assert abs(arc_load(u, m) / q - 1) < 1e-3  # polygon error about 1/n^2
    chain_results.append((u, q, m))
u, q, m = chain_results[0]
assert abs(cubic_load(u, m) / q - 1) < 3e-3
u_soft, q_soft, m_soft = chain_results[1]
error_plain = cubic_load(u_soft, m_soft) / q_soft - 1
error_full = (cubic_load(u_soft, m_soft) - 2 * u_soft**3) / q_soft - 1
assert abs(error_full) < 1e-3 and error_plain > 5e-3

# Worked example at full pressure
u_cubic = brentq(lambda z: cubic_load(z, m_cu) - q_cu, 0, 0.5)
u_arc = brentq(lambda z: arc_load(z, m_cu) - q_cu, 0, 0.5)
h = u_cubic * a
p_linear = 2 * s0 * t * h / a**2
p_cubic = 4 * M * t * h**3 / (3 * a**4)
strain = 2 * u_cubic**2 / 3
stress = s0 + M * strain
stress_long = s0 + nu * M * strain
radius = (a * a + h * h) / (2 * h)


def mises(sx, sy):
    return np.sqrt(sx * sx - sx * sy + sy * sy)


def clamped(p, tension_stress, n=4000):
    """Small-slope equation of a clamped strip at given tension.
    Returns deflection, mean stretching strain and edge bending stress."""
    N, D = tension_stress * t, M * t**3 / 12
    x, dx = np.linspace(0, a, n + 1, retstep=True)
    bands = np.empty((3, n - 1))
    bands[0] = bands[2] = D / dx**2
    bands[1] = -2 * D / dx**2 - N
    g = np.zeros(n + 1)
    g[1:-1] = solve_banded((1, 1), bands, p * x[1:-1])
    curvature = (3 * g[-1] - 4 * g[-2] + g[-3]) / (2 * dx)
    return (-trapezoid(g, x), trapezoid(g * g, x) / (2 * a),
            M * t * curvature / 2)


def clamped_equilibrium(p):
    s = brentq(lambda z: z - s0 - M * clamped(p, z)[1], s0, 6 * s0)
    return s, clamped(p, s)


def edge_bending(p, s):
    layer = t * np.sqrt(M / (12 * s))
    return p * a / (s * t) * np.sqrt(3 * M * s) * (1 - layer / a)


s_bend, (h_bend, strain_bend, edge_stress) = clamped_equilibrium(p_max)
layer = t * np.sqrt(M / (12 * s_bend))
h_free = p_max * a**2 / (2 * s_bend * t)
assert abs((1 - h_bend / h_free) / (2 * layer / a) - 1) < 0.01
assert abs(edge_bending(p_max, s_bend) / edge_stress - 1) < 0.01
edge_mises = mises(s_bend + edge_stress,
                   s0 + nu * (s_bend - s0 + edge_stress))


def edge_excess(p):
    s, (_, _, bend) = clamped_equilibrium(p)
    return mises(s + bend, s0 + nu * (s - s0 + bend)) - yield_stress


p_edge_yield = brentq(edge_excess, 50.0, p_max, xtol=0.1)

# Straight-line fits of p/u against u^2
pressures = np.linspace(1e3, p_max, 10)


def fit(u_data):
    slope, intercept = np.polyfit(u_data**2, pressures / u_data, 1)
    return intercept * a / (2 * t), 3 * slope * a / (4 * t)


u_data = np.array([brentq(lambda z: arc_load(z, m_cu) - p * a / (s0 * t),
                          0, 0.5) for p in pressures])
s_fit, M_fit = fit(u_data)
assert abs(s_fit / s0 - 1) < 0.005 and abs(M_fit / M - 1) < 0.01
u_bend = np.array([clamped_equilibrium(p)[1][0] / a for p in pressures])
s_fit_bend, M_fit_bend = fit(u_bend)

# Finite length, small load, equal tension in both directions
nx = 48
ny = int(round(nx * b / a))
dx = 2 / nx


def second(n):
    return diags([np.ones(n - 2), -2 * np.ones(n - 1), np.ones(n - 2)],
                 [-1, 0, 1]) / dx**2


laplace = (kron(identity(ny - 1), second(nx))
           + kron(second(ny), identity(nx - 1))).tocsc()
w = spsolve(laplace, -np.ones((nx - 1) * (ny - 1)))
w = w.reshape(ny - 1, nx - 1)
length_loss = 1 - w[ny // 2 - 1, nx // 2 - 1] / 0.5
length_formula = 32 / np.pi**3 / np.cosh(np.pi * b / (2 * a))
assert abs(length_loss / length_formula - 1) < 0.02

thermal = E / (1 - nu) * (alpha_cu - alpha_si)
weight = density * constants.g * t


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Young modulus E (rough)", E / 1e9, "GPa")
show("Poisson ratio nu (rough)", nu, "(no unit)")
show("plane-strain modulus M", M / 1e9, "GPa")
show("residual stress s0 (rough)", s0 / 1e6, "MPa")
show("thickness t", t * 1e6, "um")
show("half-width a", a * 1e6, "um")
show("half-length b", b * 1e6, "um")
show("full pressure", p_max / 1e3, "kPa")
show("deflection h, cubic relation", h * 1e6, "um")
show("deflection h, arc relation", u_arc * a * 1e6, "um")
show("h/a, cubic relation", u_cubic, "(no unit)")
show("residual-stress pressure term", p_linear / 1e3, "kPa")
show("modulus pressure term", p_cubic / 1e3, "kPa")
show("arc radius R", radius * 1e3, "mm")
show("added strain", strain * 100, "%")
show("transverse stress", stress / 1e6, "MPa")
show("lengthwise stress", stress_long / 1e6, "MPa")
show("von Mises stress in span", mises(stress, stress_long) / 1e6, "MPa")
show("yield stress (rough)", yield_stress / 1e6, "MPa")
show("3*s0/(2*M), dropped cubic part", 150 * s0 / M, "%", 3)
show("chain, copper: h", chain_results[0][0] * a * 1e6, "um")
show("chain, soft case: M/s0", m_soft, "(no unit)")
show("chain, soft case: h/a", u_soft, "(no unit)")
show("soft case pressure error, usual cubic", error_plain * 100, "%", 3)
show("soft case pressure error, full cubic", error_full * 100, "%", 3)
show("fit to arc data: s0", s_fit / 1e6, "MPa", 5)
show("fit to arc data: M", M_fit / 1e9, "GPa", 5)
show("fit to clamped data: s0", s_fit_bend / 1e6, "MPa", 5)
show("fit to clamped data: M", M_fit_bend / 1e9, "GPa", 5)
show("bending layer width at full pressure", layer * 1e6, "um", 3)
show("deflection with clamped bending", h_bend * 1e6, "um")
show("deflection loss at fixed tension", 100 * (1 - h_bend / h_free), "%", 3)
show("elastic edge bending stress", edge_stress / 1e6, "MPa", 3)
show("elastic edge von Mises stress", edge_mises / 1e6, "MPa", 3)
show("pressure at first edge yield", p_edge_yield / 1e3, "kPa", 3)
show("finite-length deflection loss, small load", length_loss * 100, "%", 3)
show("finite-length loss, formula", length_formula * 100, "%", 3)
show("copper C11 (rough)", c11 / 1e9, "GPa")
show("copper C12 (rough)", c12 / 1e9, "GPa")
show("copper C44 (rough)", c44 / 1e9, "GPa")
show("M of (100) film, strain along [100]", M100 / 1e9, "GPa", 3)
show("M of (111) film", M111 / 1e9, "GPa", 3)
show("copper thermal expansion (rough)", alpha_cu * 1e6, "ppm/K")
show("silicon thermal expansion (rough)", alpha_si * 1e6, "ppm/K")
show("stress lost per K of heating (isotropic)", thermal / 1e6, "MPa/K", 3)
show("copper density (rough)", density / 1e3, "g/cm3", 3)
show("film weight per area", weight, "Pa", 2)
print("PASS")
```

Running it gives:

```
Young modulus E (rough): 125 GPa
Poisson ratio nu (rough): 0.34 (no unit)
plane-strain modulus M: 141.3 GPa
residual stress s0 (rough): 100 MPa
thickness t: 1 um
half-width a: 1200 um
half-length b: 5000 um
full pressure: 10 kPa
deflection h, cubic relation: 37.5 um
deflection h, arc relation: 37.52 um
h/a, cubic relation: 0.03125 (no unit)
residual-stress pressure term: 5.208 kPa
modulus pressure term: 4.792 kPa
arc radius R: 19.22 mm
added strain: 0.0651 %
transverse stress: 192 MPa
lengthwise stress: 131.3 MPa
von Mises stress in span: 170 MPa
yield stress (rough): 250 MPa
3*s0/(2*M), dropped cubic part: 0.106 %
chain, copper: h: 37.52 um
chain, soft case: M/s0: 5 (no unit)
chain, soft case: h/a: 0.1002 (no unit)
soft case pressure error, usual cubic: 1.01 %
soft case pressure error, full cubic: 0.0296 %
fit to arc data: s0: 100.02 MPa
fit to arc data: M: 141.02 GPa
fit to clamped data: s0: 101.85 MPa
fit to clamped data: M: 141.95 GPa
bending layer width at full pressure: 7.86 um
deflection with clamped bending: 37.28 um
deflection loss at fixed tension: 1.31 %
elastic edge bending stress: 562 MPa
elastic edge von Mises stress: 654 MPa
pressure at first edge yield: 2.39 kPa
finite-length deflection loss, small load: 0.297 %
finite-length loss, formula: 0.297 %
copper C11 (rough): 170 GPa
copper C12 (rough): 120 GPa
copper C44 (rough): 75 GPa
M of (100) film, strain along [100]: 85.3 GPa
M of (111) film: 175 GPa
copper thermal expansion (rough): 16.5 ppm/K
silicon thermal expansion (rough): 2.6 ppm/K
stress lost per K of heating (isotropic): 2.63 MPa/K
copper density (rough): 8.96 g/cm3
film weight per area: 0.088 Pa
PASS
```
